**Exposed boundary of random amorphous tracks**

For independent circular tracks of radius \(R\) at fluence \(\Phi\), the amorphous fraction is \(f=1-e^{-\pi R^2\Phi}\) and the exposed boundary length per unit area is \(L=2\pi R\Phi e^{-\pi R^2\Phi}\). The length is greatest at \(f=1-1/e\), where \(L=2/(eR)\). The program generates random discs, counts covered area and exposed circumference, and asserts agreement with both formulas at nine fluences. It locates the maximum from a smooth curve through the counted values alone and asserts that it lies within 0.03 of \(f=1-1/e\). Line scans test the extension to unequal radii, and further assertions cover tilted tracks, a transition layer and a small inward motion of the boundary. For \(R=4\) nm the output gives a peak length of 0.184 nm⁻¹ at \(1.99\times10^{12}\) cm⁻². An extreme model in which later ions recrystallize a rim gives more boundary at three times the peak fluence than at the peak fluence, which shows that the boundary formula and its peak fluence can fail when later ions restore crystal.

## Check in Python

```python
"""
Exposed boundary of randomly overlapping circular amorphous tracks.

Result under test, for track radius R and ion fluence F:
    amorphous fraction        f = 1 - exp(-pi R^2 F)
    boundary length per area  L = 2 pi R F exp(-pi R^2 F)
L has its maximum at f = 1 - 1/e, where L = 2/(e R).
The dimensionless fluence is x = pi R^2 F.
Simulations use R = 1 as length unit; the worked example uses nm.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import ellipe

rng = np.random.default_rng(20717)


def fraction_formula(x):
    return 1.0 - np.exp(-x)


def boundary_formula(x, radius=1.0):
    return 2.0 * x * np.exp(-x) / radius


def random_tracks(x, side, points_per_track, probes):
    """Count exposed circumference and covered area for unit discs.

    Centres fill a margin of width 2 around the observed square.
    """
    margin = 2.0
    window = side + 2 * margin
    number = int(round(x / np.pi * window**2))
    centres = rng.uniform(-margin, side + margin, (number, 2))
    tree = cKDTree(centres)
    start = rng.uniform(0, 2 * np.pi, (number, 1))
    angles = start + 2 * np.pi * np.arange(points_per_track) / points_per_track
    offsets = np.stack([np.cos(angles), np.sin(angles)], axis=2)
    points = (centres[:, None, :] + offsets).reshape(-1, 2)
    angles = angles.ravel()
    nearest = tree.query(points)[0]
    exposed = nearest > 1.0 - 1e-9
    inside = np.all((points >= 0) & (points <= side), axis=1)
    arc = 2 * np.pi / points_per_track
    length = np.count_nonzero(exposed & inside) * arc / side**2
    probe_points = rng.uniform(0, side, (probes, 2))
    probe_distance = tree.query(probe_points)[0]
    return {
        "length": length,
        "fraction": np.mean(probe_distance < 1.0),
        "probe_points": probe_points,
        "probe_distance": probe_distance,
        "exposed_points": points[exposed],
        "visible_angles": angles[exposed & inside],
        "arc": arc,
    }


def scan_lines(density, radius_choices, rim_ratio=1.0, side=300.0):
    """Paint impacts in time order along lines and count phase changes.

    Every impact first makes its rim crystalline, then its core amorphous.
    For an isotropic pattern, boundary length per area is pi/2 times the
    number of phase changes per unit length of line.
    """
    step = 0.005
    margin = max(radius_choices) * rim_ratio
    number = int(round(density * (side + 2 * margin)**2))
    centre_x = rng.uniform(-margin, side + margin, number)
    centre_y = rng.uniform(-margin, side + margin, number)
    core = rng.choice(radius_choices, number)
    rim = core * rim_ratio
    cells = int(round(side / step))
    heights = np.arange(0.5, side, 1.0)
    changes = 0
    filled = 0.0

    def to_index(position):
        return np.clip(np.ceil(position / step), 0, cells).astype(int).tolist()

    for height in heights:
        dy = centre_y - height
        hit = np.flatnonzero(np.abs(dy) < rim)
        half_rim = np.sqrt(rim[hit]**2 - dy[hit]**2)
        half_core = np.sqrt(np.maximum(core[hit]**2 - dy[hit]**2, 0.0))
        cx = centre_x[hit]
        line = np.zeros(cells, dtype=np.int8)
        for r0, r1, c0, c1 in zip(to_index(cx - half_rim),
                                  to_index(cx + half_rim),
                                  to_index(cx - half_core),
                                  to_index(cx + half_core)):
            line[r0:r1] = 0
            line[c0:c1] = 1
        changes += np.count_nonzero(line[1:] != line[:-1])
        filled += line.mean()
    length = 0.5 * np.pi * changes / (len(heights) * side)
    return filled / len(heights), length


# Inputs of the worked example.
R = 4.0             # track radius, nm
spread = 0.15       # relative standard deviation of the radius
tilt_deg = 7.0      # angle between beam and surface normal
layer = 0.5         # transition layer on the crystal side, nm
regrowth = 0.4      # inward boundary displacement on annealing, nm
rim_ratio = 1.1     # outer radius of the recrystallized rim / R
peak_L_unit = 2.0 / np.e
# Sampling error is below about one percent of the peak; allow four percent.
length_tolerance = 0.04 * peak_L_unit

# Direct counting of exposed arcs and covered area at many fluences.
x_values = np.linspace(0.4, 2.0, 9)
measured_f, measured_L = [], []
for x in x_values:
    sample = random_tracks(x, 300.0, 3, 60000)
    measured_f.append(sample["fraction"])
    measured_L.append(sample["length"])
measured_f = np.array(measured_f)
measured_L = np.array(measured_L)
assert np.max(np.abs(measured_f - fraction_formula(x_values))) < 0.02
assert np.max(np.abs(measured_L - boundary_formula(x_values))) < length_tolerance

# Locate the maximum using only measured values and a smooth cubic.
cubic = np.polyfit(measured_f, measured_L, 3)
f_grid = np.linspace(measured_f.min(), measured_f.max(), 5001)
f_peak_measured = f_grid[np.argmax(np.polyval(cubic, f_grid))]
assert abs(f_peak_measured - (1 - 1 / np.e)) < 0.03

# Unequal radii, tested by phase changes along lines.
choices = np.array([0.5, 1.5])
mean_r, mean_r2 = choices.mean(), np.mean(choices**2)
mixed_rows = []
for x in (0.5, 1.0, 2.0):
    density = x / (np.pi * mean_r2)
    f_scan, L_scan = scan_lines(density, choices)
    L_theory = 2 * np.pi * mean_r * density * np.exp(-x)
    assert abs(f_scan - fraction_formula(x)) < 0.02
    assert abs(L_scan - L_theory) < length_tolerance
    mixed_rows.append((x, f_scan, L_scan, L_theory))
assert mixed_rows[1][2] > max(mixed_rows[0][2], mixed_rows[2][2])

# Crystal-side layer and tilted tracks, on a separate pattern at x = 1.
sample = random_tracks(1.0, 300.0, 6, 150000)
w = layer / R
distance = sample["probe_distance"]
layer_share_measured = np.mean(distance[distance >= 1.0] < 1.0 + w)
layer_share = 1 - np.exp(-((1 + w)**2 - 1))
assert abs(layer_share_measured - layer_share) < 0.02


def tilt_factor(angle):
    """Boundary length of tilted tracks relative to normal incidence."""
    c = np.cos(angle)
    perimeter = 4 / c * ellipe(1 - c**2)
    return perimeter * c / (2 * np.pi)


# Stretch the pattern by 1/cos(60 deg), a strong tilt that exposes errors.
test_angle = np.radians(60.0)
c = np.cos(test_angle)
a = sample["visible_angles"]
stretched = np.sum(np.sqrt((np.sin(a) / c)**2 + np.cos(a)**2))
stretched_L = stretched * sample["arc"] / (300.0**2 / c)
assert abs(stretched_L - peak_L_unit * tilt_factor(test_angle)) < length_tolerance

# Uniform inward motion of the boundary: area lost against L times distance.
sample = random_tracks(1.0, 80.0, 200, 200000)
d = regrowth / R
amorphous = sample["probe_distance"] < 1.0
edge_tree = cKDTree(sample["exposed_points"])
edge_distance = edge_tree.query(sample["probe_points"], distance_upper_bound=d)[0]
lost_area = np.mean(amorphous & (edge_distance < d))
regrowth_ratio = lost_area / (sample["length"] * d)
assert abs(regrowth_ratio - 1) < 0.05

# Extreme recrystallization: every impact resets its whole rim to crystal.
rim_rows = []
for x in (1.0, 3.0):
    f_scan, L_scan = scan_lines(x / np.pi, np.array([1.0]), rim_ratio)
    f_theory = (1 - np.exp(-rim_ratio**2 * x)) / rim_ratio**2
    assert abs(f_scan - f_theory) < 0.02
    rim_rows.append((x, f_scan, f_theory, L_scan / R))
assert rim_rows[1][3] > rim_rows[0][3]

# Worked example. One nm^-2 equals 100 in units of 1e12 cm^-2.
area = np.pi * R**2
peak_fluence = 100.0 / area
peak_L = boundary_formula(1.0, R)
half = lambda x: boundary_formula(x) - 0.5 * peak_L_unit
x_low, x_high = brentq(half, 1e-6, 1.0), brentq(half, 1.0, 10.0)
spread_factor = 1 / (1 + spread**2)

print(f"Track radius R: {R:.1f} nm")
print(f"Track area: {area:.2f} nm^2")
print(f"Track circumference: {2 * np.pi * R:.2f} nm")
print(f"Peak fluence: {peak_fluence:.3f} x 1e12 cm^-2")
print(f"Amorphous fraction at peak: {fraction_formula(1.0):.4f}")
print(f"Exposed share of circumference at peak: {np.exp(-1.0):.4f}")
print(f"Total circumference per area at peak: {2 / R:.4f} nm^-1")
print(f"Exposed boundary per area at peak: {peak_L:.4f} nm^-1")
print(f"  the same: {1000 * peak_L:.1f} um per um^2")
print("x, fluence (1e12 cm^-2), fraction, boundary (nm^-1):")
for x in (0.25, 0.5, 1.0, 2.0, 3.0):
    print(f"  {x:.2f}  {x * peak_fluence:.3f}  "
          f"{fraction_formula(x):.4f}  {boundary_formula(x, R):.4f}")
print(f"Boundary at fraction 1/2: {boundary_formula(np.log(2), R):.4f} nm^-1")
for name, x in (("Lower", x_low), ("Upper", x_high)):
    print(f"{name} half-maximum: x = {x:.3f}, fluence "
          f"{x * peak_fluence:.3f} x 1e12 cm^-2, f = {fraction_formula(x):.3f}")
print("Random discs: x, counted fraction, counted boundary (nm^-1):")
for x, f, length in zip(x_values, measured_f, measured_L):
    print(f"  {x:.1f}  {f:.3f}  {length / R:.4f}")
print(f"Peak fraction located from counts: {f_peak_measured:.3f}")
print("Radii 0.5 and 1.5 (unit: mean radius), equal numbers:")
print("x, scanned fraction, scanned boundary, formula (1/mean radius):")
for row in mixed_rows:
    print("  {:.1f}  {:.3f}  {:.4f}  {:.4f}".format(*row))
print(f"Radius spread: {100 * spread:.0f} %")
print(f"  peak fluence with spread: {peak_fluence * spread_factor:.3f} x 1e12 cm^-2")
print(f"  peak boundary with spread: {peak_L * spread_factor:.4f} nm^-1")
print(f"Beam tilt: {tilt_deg:.0f} deg; boundary change: "
      f"{100 * (tilt_factor(np.radians(tilt_deg)) - 1):.2f} %")
print(f"Transition layer: {layer:.1f} nm")
print(f"  share of remaining crystal in layer at peak: {layer_share:.3f}")
print(f"  the same, counted: {layer_share_measured:.3f}")
print(f"Annealing displacement: {regrowth:.1f} nm")
print(f"  area fraction recrystallized, L times d: {peak_L * regrowth:.4f}")
print(f"  counted loss / (counted L times d): {regrowth_ratio:.3f}")
print(f"Extreme rim model, outer radius: {rim_ratio * R:.1f} nm")
print("x, scanned fraction, formula fraction, scanned boundary (nm^-1):")
for row in rim_rows:
    print("  {:.1f}  {:.3f}  {:.3f}  {:.4f}".format(*row))
print("every check passed")
```

Running it gives:

```
Track radius R: 4.0 nm
Track area: 50.27 nm^2
Track circumference: 25.13 nm
Peak fluence: 1.989 x 1e12 cm^-2
Amorphous fraction at peak: 0.6321
Exposed share of circumference at peak: 0.3679
Total circumference per area at peak: 0.5000 nm^-1
Exposed boundary per area at peak: 0.1839 nm^-1
  the same: 183.9 um per um^2
x, fluence (1e12 cm^-2), fraction, boundary (nm^-1):
  0.25  0.497  0.2212  0.0974
  0.50  0.995  0.3935  0.1516
  1.00  1.989  0.6321  0.1839
  2.00  3.979  0.8647  0.1353
  3.00  5.968  0.9502  0.0747
Boundary at fraction 1/2: 0.1733 nm^-1
Lower half-maximum: x = 0.232, fluence 0.461 x 1e12 cm^-2, f = 0.207
Upper half-maximum: x = 2.678, fluence 5.328 x 1e12 cm^-2, f = 0.931
Random discs: x, counted fraction, counted boundary (nm^-1):
  0.4  0.327  0.1327
  0.6  0.452  0.1639
  0.8  0.554  0.1796
  1.0  0.635  0.1838
  1.2  0.698  0.1811
  1.4  0.754  0.1718
  1.6  0.795  0.1605
  1.8  0.836  0.1492
  2.0  0.862  0.1356
Peak fraction located from counts: 0.632
Radii 0.5 and 1.5 (unit: mean radius), equal numbers:
x, scanned fraction, scanned boundary, formula (1/mean radius):
  0.5  0.394  0.4862  0.4852
  1.0  0.632  0.5915  0.5886
  2.0  0.864  0.4323  0.4331
Radius spread: 15 %
  peak fluence with spread: 1.946 x 1e12 cm^-2
  peak boundary with spread: 0.1799 nm^-1
Beam tilt: 7 deg; boundary change: -0.37 %
Transition layer: 0.5 nm
  share of remaining crystal in layer at peak: 0.233
  the same, counted: 0.233
Annealing displacement: 0.4 nm
  area fraction recrystallized, L times d: 0.0736
  counted loss / (counted L times d): 0.985
Extreme rim model, outer radius: 4.4 nm
x, scanned fraction, formula fraction, scanned boundary (nm^-1):
  1.0  0.578  0.580  0.4164
  3.0  0.805  0.805  0.7315
every check passed
```
